# How long does a quasiparticle live in a 5 nm aluminium particle?

**Question.** I put one electron at energy $\varepsilon$ above the filled Fermi sea of an isolated, disordered Al nanoparticle. The one-electron levels are discrete, with mean spacing $\delta$, so what does the electron decay into? Up to what energy are the levels resolved, below what energy does the golden rule fail, and where does the electron stop decaying altogether?

---

**Answer.** With $g$ the Thouless energy in units of $\delta$, the width is $\Gamma\sim\delta\,(\varepsilon/g\delta)^2$ and there are three energy scales:

- Levels are resolved up to $E_{\rm Th}=g\delta$.
- The golden rule fails below $\delta\sqrt g$.
- A tree model of Fock space localises below a scale $\delta\sqrt{g/\ln g}$.

The six problems below derive this and then put in numbers.

**Conventions.** The particle is a cube of edge $L$ and volume $\Omega$, in the normal state, at zero temperature and without magnetic field. $\delta$ is the mean level spacing for one spin direction. Energies are counted from the Fermi level, hole energies are positive, and $\Gamma/\hbar$ is the decay rate. The sign $=$ keeps numerical factors and $\sim$ drops them. I take $g>1$.

## Problem 1: the slowest diffusion mode

*Electrons diffuse with coefficient $D$ and cannot leave the cube. Find the mean square matrix element of a diffusion mode between two levels.*

**Solution.** With zero current through the faces, the modes are products of cosines labelled by $\mathbf n=(n_x,n_y,n_z)$. Normalise each mode $f_{\mathbf n}$ to a mean square of 1 over the volume. It relaxes with the energy width

$$\gamma_{\mathbf n}=E_{\rm Th}\,\mathbf n^2,\qquad E_{\rm Th}=\frac{\pi^2\hbar D}{L^2},\qquad g=\frac{E_{\rm Th}}{\delta}.$$

Assume that the quantum correlator of $f_{\mathbf n}$ follows classical diffusion:

$$\sum_\gamma |(f_{\mathbf n})_{\alpha\gamma}|^2e^{i\omega_{\alpha\gamma}t/\hbar}=e^{-\gamma_{\mathbf n}|t|/\hbar}.$$

Here $\omega_{\alpha\gamma}$ is the energy difference of the two levels. Replace the sum by $\int d\omega/\delta$ and invert the Fourier transform:

$$\overline{|(f_{\mathbf n})_{\alpha\gamma}|^2}=\frac{\delta}{\pi}\,\frac{\gamma_{\mathbf n}}{\omega^2+\gamma_{\mathbf n}^2}\;\longrightarrow\;\frac{1}{\pi g\,\mathbf n^2}\qquad(\omega\ll E_{\rm Th}).$$

For $|\omega|\le E_{\rm Th}$ the full expression is at least half of this limit.

## Problem 2: the interaction matrix element

*Opposite spins interact through a contact potential of strength $\lambda\delta\Omega$. Show that its matrix elements between different levels scale as $\delta/g$.*

**Solution.** An up electron goes from $\alpha$ to $\gamma$ while a down electron goes from $\kappa$ to $\beta$. With real wave functions,

$$V=\lambda\delta\,\Omega\int\varphi_\alpha\varphi_\gamma\varphi_\beta\varphi_\kappa\,d^3r=\lambda\delta\sum_{\mathbf n}(f_{\mathbf n})_{\alpha\gamma}(f_{\mathbf n})_{\beta\kappa}.$$

The second form uses completeness of the modes. The uniform mode drops out, because different levels are orthogonal.

Keep the modes whose wavenumber times the mean free path is below 1, and treat the factors as independent random numbers of zero mean. Then

$$\overline{V^2}=\frac{\lambda^2S}{\pi^2}\left(\frac{\delta}{g}\right)^2,\qquad S=\sum_{\mathbf n\neq0}\frac1{(\mathbf n^2)^2},$$

where $S$ runs over the retained modes. From here on the model interaction has the assumed strength $\lambda=\pi/\sqrt S$, so that the root mean square element is $V=\delta/g$.

## Problem 3: the three-particle spacing

*Count the states into which the electron can decay.*

**Solution.** The interaction turns the up electron into an up electron, a down electron and a down hole. These three are distinguishable, and their positive energies add up to $\varepsilon$. Their density of states is

$$\rho_3=\frac1{\delta^3}\int_0^\varepsilon d\varepsilon_1\int_0^{\varepsilon-\varepsilon_1}d\varepsilon_2=\frac{\varepsilon^2}{2\delta^3}.$$

The three-particle spacing is therefore $\delta_3=1/\rho_3\sim\delta^3/\varepsilon^2$. The integrals replace sums over levels, which presumes $\varepsilon\gg\delta$.

## Problem 4: the golden rule and its lower limit

*Find $\Gamma$, the energy up to which levels are resolved, and the energy below which the golden rule loses its basis.*

**Solution.** Fermi's golden rule gives

$$\Gamma=2\pi V^2\rho_3=\pi\,\delta\left(\frac{\varepsilon}{g\delta}\right)^2 .$$

**Upper scale.** A level is resolved if $\Gamma<\delta$, which means $\varepsilon<E_{\rm Th}/\sqrt\pi$. The scale is $E_{\rm Th}=g\delta$.

**Lower scale.** The golden rule treats the final states as a continuum. That requires a coupling larger than their spacing:

$$V\rho_3=\frac12\,\frac{\varepsilon^2}{g\delta^2}>1\quad\Longrightarrow\quad\varepsilon>\sqrt2\,\delta\sqrt g .$$

The width obeys $\Gamma\rho_3=2\pi(V\rho_3)^2$, so under this condition it also covers more than one final state. Below the scale $\delta\sqrt g$ the formula for $\Gamma$ no longer describes a decay.

## Problem 5: localisation on the Fock-space tree

*Each of the three particles can split again. Find the energy below which this cascade does not carry the state away.*

**Solution.** Treat Fock states as sites of a Bethe lattice, with the interaction as hopping $V$. The premises are:

- Every site has $K=W\rho_3$ onward neighbours, the same number in each generation.
- Site energies $E_i$, measured from the energy of the initial state, are independent and uniform over a width $W=\varepsilon$.
- Amplitudes are taken along forward paths, without self-energies.

A path of $n$ steps has the amplitude $\prod_i V/|E_i|$. Write $2|E_i|/W=e^{-y_i}$. Each $y_i$ then has the probability density $e^{-y}$ for $y>0$, and

$$\prod_{i=1}^n\frac{V}{|E_i|}=e^{Y-n\Lambda},\qquad Y=\sum_i y_i,\qquad \Lambda=\ln\frac{W/2}{V}.$$

A path is resonant if this product reaches 1. For any $0<s<1$, Chernoff's bound gives

$$P(Y\ge n\Lambda)\le\left[\frac{e^{-s\Lambda}}{1-s}\right]^n .$$

For $\Lambda>1$ the bracket is smallest at $s=1-1/\Lambda$, where it equals $\Lambda e^{1-\Lambda}$. There are $K^n$ paths, so the expected number of resonant ones is at most $(K\Lambda e^{1-\Lambda})^n$. It vanishes at large $n$ if $K\Lambda e^{1-\Lambda}<1$. I take this absence of distant resonances as the criterion for localisation. By Cramér's theorem the exponent is sharp, so beyond the threshold the expected number grows with $n$.

Now insert $x=\varepsilon/\delta$, $K=x^3/2$ and $e^{\Lambda}=gx/2$:

$$\boxed{\,e\,x^2\ln\frac{gx}{2}<g\,}$$

For $g\to\infty$ the logarithm at threshold approaches $\frac32\ln g$. The threshold $x_c$ therefore obeys $x_c^2\to\frac{2}{3e}\,\frac{g}{\ln g}$, which is

$$\varepsilon_{\rm loc}\sim\delta\sqrt{\frac{g}{\ln g}} .$$

## Problem 6: the aluminium nanoparticle

*Evaluate the scales for an edge of 5 nm.*

**Solution.** I model the particle as a free-electron metal with the free electron mass, an assumed electron density of 2 × 10²³ cm⁻³ and an assumed mean free path $\ell$ of 0.5 nm. The results belong to this model.

The density fixes $k_F=(3\pi^2n_e)^{1/3}$ and $v_F=\hbar k_F/m$. Then

$$\delta=\frac{2\pi^2\hbar^2}{m k_F\Omega},\qquad D=\frac{v_F\ell}{3}.$$

This gives $D$ = 3.49 cm²/s. The slowest mode has $\pi\ell/L$ = 0.314, below 1, so it is diffusive.

| Quantity | Expression | Value |
|---|---|---|
| Level spacing | $\delta$ | 0.665 meV |
| Thouless energy | $E_{\rm Th}=\pi^2\hbar D/L^2$ | 90.7 meV |
| Dimensionless conductance | $g=E_{\rm Th}/\delta$ | 136 |
| Matrix element | $V=\delta/g$ | 4.88 µeV |
| Golden-rule scale | $\delta\sqrt g$ | 7.77 meV |
| Localisation scale | $\delta\sqrt{g/\ln g}$ | 3.50 meV |

**Can the electron escape instead?** Take the work function of the $(1\,0\,0)$ face of bulk Al, 4.31 eV (compiled value, Tran 2019), as the barrier height of the model. $E_{\rm Th}$ lies below it, so electrons throughout the range considered are bound.

**An electron at 30 meV.** This lies above $\sqrt2\,\delta\sqrt g$ = 11.0 meV and below $E_{\rm Th}/\sqrt\pi$ = 51.2 meV. The golden rule applies and the level is resolved:

$$\Gamma=\pi\delta\left(\frac{\varepsilon}{E_{\rm Th}}\right)^2 .$$

The width is 0.229 meV and the lifetime $\hbar/\Gamma$ is 2.88 ps.

**An electron close to the Fermi level.** With its numerical factors kept, the boxed condition has its threshold at $x_c$ = 3.06, an energy of 2.04 meV. Between $\delta$ and this energy the tree model localises the excitation: it stays near its initial Fock state instead of decaying. From there up to $\sqrt2\,\delta\sqrt g$ the tree criterion for localisation is not met, yet the golden rule has no continuum to work with.

So in this model the extra electron has a golden-rule lifetime at 30 meV, but none within the first few level spacings above the Fermi sea.